# Resistivity of resonant d-wave impurities in copper

## Problem

A small atomic fraction $c$ of the atoms in copper is replaced by impurities that scatter conduction electrons through a d-wave resonance.

(a) Express the residual resistivity through the scattering phase shifts at the Fermi level.

(b) Evaluate it for one atomic percent of impurities when the d-wave phase shift is $\pi/2$ and all others vanish.

(c) Decide which 3d impurities should come near this value.

(d) Find what can raise or lower the result.

Treat copper as a free-electron gas with one conduction electron per atom and an fcc lattice constant of 3.6 angstrom, a rounded input. The temperature is zero, the scattering is elastic, and the impurities act independently. Until part (d), both spins have the same phase shifts. Hartree atomic units are used, in which $\hbar=m=e=1$ and an electron has charge $-1$.

## Solution

### (a) From phase shifts to resistivity

**The amplitude and its limit.** Let an electron of wave number $k$ arrive along some axis, and let $\theta$ be the angle from it. The incident plane wave is

$$e^{ikr\cos\theta}=\sum_l(2l+1)\,i^l j_l(kr)P_l(\cos\theta).$$

Far from the impurity,

$$j_l(kr)\to\frac{e^{i(kr-l\pi/2)}-e^{-i(kr-l\pi/2)}}{2ikr}.$$

A spherical scatterer leaves the incoming part unchanged and multiplies the outgoing part by a number $S_l$. Elastic scattering conserves the flux in each $l$, so $|S_l|=1$ and we may write $S_l=e^{2i\delta_l}$. The scattered wave is what has been added, namely the outgoing part times $S_l-1$. Since $i^le^{-il\pi/2}=1$, it has the form $F(\theta)e^{ikr}/r$ with

$$F(\theta)=\sum_l(2l+1)\frac{S_l-1}{2ik}P_l=\frac1k\sum_l(2l+1)\,a_lP_l(\cos\theta),\qquad a_l=e^{i\delta_l}\sin\delta_l .$$

Thus $|a_l|\le1$, however strong the potential. The bound is reached at $\delta_l=\pi/2$, where $S_l=-1$. This is the unitarity limit of one partial wave.

**The kinetic equation.** Apply a weak field $E$ along $z$. Write the occupation as

$$f=f_0+\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\phi(\hat{\mathbf k}),$$

where $f_0$ is the Fermi function and $\phi$ is of first order in $E$. The force on an electron is $-E$, so the field term in the Boltzmann equation is

$$-E\,\frac{\partial f_0}{\partial k_z}=-Ev_z\frac{\partial f_0}{\partial\varepsilon}=Ev_z\left(-\frac{\partial f_0}{\partial\varepsilon}\right).$$

In a steady state it equals the collision term. The Pauli factors for scattering out and in combine as $f(1-f')-f'(1-f)=f-f'$. With $n_i$ impurities per volume and $v_F=k_F$, cancelling the common energy factor leaves

$$Ev_z=-n_iv_F\int|F(\theta)|^2\,[\phi(\hat{\mathbf k})-\phi(\hat{\mathbf k}')]\,d\Omega',$$

where $\theta$ is the angle between $\hat{\mathbf k}$ and $\hat{\mathbf k}'$.

Try $\phi=-\tau Ev_z$. When $\hat{\mathbf k}'$ is averaged over azimuth around $\hat{\mathbf k}$, its transverse part vanishes and $\hat{\mathbf k}\cos\theta$ remains. The integral is therefore $-\tau Ev_z\sigma_{\rm tr}$, with

$$\sigma_{\rm tr}=\int|F(\theta)|^2(1-\cos\theta)\,d\Omega .$$

The trial form solves the equation if

$$\frac1\tau=n_iv_F\sigma_{\rm tr}.$$

The factor $1-\cos\theta$ appears because a small deflection hardly reduces the current.

The current density includes the electron charge $-1$. From $n=k_F^3/(3\pi^2)$ and $d\varepsilon=k\,dk$, the density of states for both spins at the Fermi level is $k_F/\pi^2$. The average of $v_z^2$ over the sphere is $k_F^2/3$. Hence

$$j=-\frac{k_F}{\pi^2}\langle v_z\phi\rangle=\frac{k_F}{\pi^2}\,\tau E\,\frac{k_F^2}{3}=n\tau E .$$

The resistivity is $\rho=1/(n\tau)=n_ik_F\sigma_{\rm tr}/n$. With one electron per atom, $n_i/n=c$, so

$$\rho=c\,k_F\,\sigma_{\rm tr}.$$

**The transport cross section.** Put $x=\cos\theta$. The first part of $\sigma_{\rm tr}$ follows from $\int_{-1}^{1}P_lP_{l'}dx=2\delta_{ll'}/(2l+1)$:

$$\int|F|^2d\Omega=\frac{4\pi}{k_F^2}\sum_l(2l+1)\sin^2\delta_l .$$

For the part with $\cos\theta$, the recurrence $(2l+1)xP_l=(l+1)P_{l+1}+lP_{l-1}$ shows that $x$ couples neighbouring waves, with

$$\int_{-1}^{1}xP_lP_{l+1}\,dx=\frac{2(l+1)}{(2l+1)(2l+3)} .$$

Each neighbouring pair occurs twice in $|F|^2$, as complex conjugates. The factors $(2l+1)(2l+3)$ cancel, giving

$$\begin{aligned}
\int|F|^2\cos\theta\,d\Omega
&=\frac{2\pi}{k_F^2}\sum_l2(l+1)\,2\,{\rm Re}(a_l^*a_{l+1})\\
&=\frac{4\pi}{k_F^2}\sum_l2(l+1)\sin\delta_l\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1}).
\end{aligned}$$

In the first part, split $2l+1=(l+1)+l$ and relabel the second piece: $\sum_l l\sin^2\delta_l=\sum_l(l+1)\sin^2\delta_{l+1}$. Let $A=\delta_l$ and $B=\delta_{l+1}$. The factor multiplying $l+1$ in the difference of the two parts is

$$\begin{aligned}
&\sin^2A+\sin^2B-2\sin A\sin B(\cos A\cos B+\sin A\sin B)\\
&=\sin^2A(1-\sin^2B)+\sin^2B(1-\sin^2A)-2\sin A\cos A\sin B\cos B\\
&=(\sin A\cos B-\cos A\sin B)^2=\sin^2(A-B).
\end{aligned}$$

Therefore

$$\boxed{\rho=\frac{4\pi c}{k_F}S,\qquad S=\sum_{l=0}^{\infty}(l+1)\sin^2(\delta_l-\delta_{l+1}).}$$

### (b) The resonant d wave in copper

If $\delta_2$ is the sole nonzero phase shift, two terms survive. The $l=1$ term is $2\sin^2\delta_2$ and the $l=2$ term is $3\sin^2\delta_2$, so $S=5\sin^2\delta_2$. With ordinary units restored,

$$\rho=\frac{20\pi\hbar c}{e^2k_F}\sin^2\delta_2 ,$$

where $c$ is still the atomic fraction. The factor 5 is the number of d orbitals. Here the transport and total cross sections are equal, because $|P_2|^2$ is even in $\cos\theta$ and forward and backward scattering balance.

The fcc cell contains four atoms. The lattice constant is $a=6.803$ bohr, hence

$$n=\frac4{a^3}=0.01270\ \text{bohr}^{-3},\qquad k_F=(3\pi^2n)^{1/3}=0.7219\ \text{bohr}^{-1}.$$

For $c=0.01$ and $\delta_2=\pi/2$,

$$\rho=\frac{20\pi\times0.01}{0.7219}=0.870\ \text{atomic units}.$$

The atomic unit of resistivity is $\hbar a_0/e^2=21.74$ microohm cm, where $a_0$ is the bohr. Thus

$$\rho=0.870\times21.74\approx19\ \text{microohm cm}$$

for one atomic percent. Since $k_F\propto1/a$, the result is proportional to $a$: a one percent error in the lattice constant changes $\rho$ by one percent. The model's neglect of the real band structure is a separate error, which this calculation does not measure.

To see the size, compare with pure copper at room temperature, whose resistivity is roughly 1.7 microohm cm. If the impurity and phonon contributions add, a tenth of an atomic percent of such impurities, contributing 1.9 microohm cm, would about double the resistivity of a copper line.

**Independent scattering.** The cross section is $\sigma_{\rm tr}=20\pi/k_F^2=120.6$ bohr$^2$. The mean free path at one atomic percent is

$$\ell=v_F\tau=\frac1{cn\sigma_{\rm tr}}=\frac1{0.01\times0.01270\times120.6}\approx65\ \text{bohr},$$

and $k_F\ell\approx47$. The mean free path is $k_F\ell/(2\pi)\approx7.5$ electron wavelengths, and the condition $k_F\ell\gg1$ for the kinetic equation is met. At ten atomic percent the same formula would give $k_F\ell\approx4.7$, and a linear extrapolation in $c$ would no longer be safe.

### (c) Which impurities are resonant?

**A potential that reaches the limit.** Consider a square well of radius $R=2.0$ bohr and depth $V$ that acts on the d wave alone. Inside, the radial function is $j_2(qr)$ with $q^2=k_F^2+2V$. Outside it is $\cos\delta_2\,j_2(k_Fr)-\sin\delta_2\,y_2(k_Fr)$. At $\delta_2=\pi/2$ only the $y_2$ part remains, so matching the logarithmic derivatives gives

$$q\frac{j_2'(qR)}{j_2(qR)}=k_F\frac{y_2'(k_FR)}{y_2(k_FR)} .$$

A numerical root search gives $V=2.06$ hartree for the first resonance as the well is deepened. The limit can thus be reached, but a fixed potential must be tuned to it. In a metal, screening supplies a condition on the phase shift.

**Phase shifts count electrons.** Enclose the impurity in a large sphere of radius $L$ on which the wave function vanishes. Far out, the radial wave is proportional to $\sin(kr-l\pi/2+\delta_l)$. A level lies at the Fermi energy when

$$k_FL-\frac{l\pi}{2}+\delta_l=p\pi,\qquad p\ \text{an integer}.$$

Turn on an attractive potential gradually. The levels move down, and $\delta_l(k_F)$ grows continuously from zero. Each time the left side passes a multiple of $\pi$, one more level drops below the Fermi energy. Whether the count is rounded up or down depends on $L$; averaged over one period $\pi/k_F$ of $L$, the number of extra levels is $\delta_l/\pi$. Two spins and $2l+1$ orientations give Friedel's rule,

$$\Delta N=\frac2\pi\sum_l(2l+1)\delta_l .$$

For a d wave alone $\Delta N=10\delta_2/\pi$, so at $\delta_2=\pi/2$ the large sphere contains five extra electrons, as many as half fill a d shell. They need not all lie within the impurity's own atomic cell.

The rule also shows how sensitive a fixed well is. At 95 percent of the resonant depth, the matching condition with general $\delta_2$ gives $\Delta N=2.33$ instead of 5. The resistivity factor is then $\sin^2(0.233\pi)\approx0.45$.

**Screening fixes the phase.** The extra electrons must neutralize the extra charge of the impurity ion. A copper ion with its filled d shell has charge $+1$. Count all $N_v$ of the impurity's 3d and 4s electrons as valence electrons; its ion then has charge $+N_v$. Replacing copper by the impurity requires $\Delta N=N_v-1$. If the d wave carries all of this charge, and the impurity is nonmagnetic,

$$\delta_2=\frac{\pi(N_v-1)}{10},\qquad \rho=\rho_{\rm res}\sin^2\frac{\pi(N_v-1)}{10},$$

where $\rho_{\rm res}$ is the resonant value found in (b). The results for one atomic percent are:

| Impurity | $\Delta N$ | $\delta_2$ (rad) | $\rho$ (microohm cm) |
|---|---:|---:|---:|
| Ti | 3 | 0.94 | 12 |
| V | 4 | 1.26 | 17 |
| Cr | 5 | 1.57 | 19 |
| Mn | 6 | 1.88 | 17 |
| Fe | 7 | 2.20 | 12 |
| Co | 8 | 2.51 | 6.5 |
| Ni | 9 | 2.83 | 1.8 |

Chromium has six valence electrons and sits on the resonance. Its neighbours V and Mn lie symmetrically about it and lose about a tenth of the resistivity. Nickel has a nearly full d shell, and its phase shift is close to $\pi$, where scattering vanishes. The counting also has the right end point: copper itself has $N_v=11$, hence $\Delta N=10$, $\delta_2=\pi$ and $\rho=0$. A host atom in its own lattice must not scatter.

These are estimates for a nonmagnetic, d-only model. They are not predictions of measured resistivities, particularly for elements that form magnetic moments in copper.

### (d) What raises or lowers the value?

**Other partial waves.** With s, p and d phases present,

$$S=\sin^2(\delta_0-\delta_1)+2\sin^2(\delta_1-\delta_2)+3\sin^2\delta_2\le1+2+3=6 .$$

Equality holds, for example, at $\delta_0=\delta_2=\pi/2$ and $\delta_1=0$. The resistivity is then 22.7 microohm cm per atomic percent. The value in (b) is therefore the limit of the d channel by itself, not an upper bound for every impurity. In this example the extra scattering is that of the s wave itself: with $\delta_1=0$ there is no interference between neighbouring waves, and the total cross section also rises from 5 to 6 in units of $4\pi/k_F^2$. In general interference matters. If all three phases are $\pi/2$, the total cross section is 9 in these units, but the transport cross section is only $S=3$.

At the d resonance, small s and p phases change the resistivity only at second order. Setting $\delta_2=\pi/2$ gives

$$S=5+\sin^2(\delta_0-\delta_1)-2\sin^2\delta_1,$$

which has no term linear in $\delta_0$ or $\delta_1$. For $\delta_0=0.3$ and $\delta_1=0.1$ this is

$$S=5+0.039-0.020\approx5.02,$$

and the resistivity changes only from 18.9 to 19.0 microohm cm. These phases add $(2/\pi)(0.3+3\times0.1)\approx0.38$ electron. If the total must stay at five, $\delta_2$ has to fall by $(\delta_0+3\delta_1)/5$. That shift is linear in the small phases, but $S$ still changes at second order, because $\sin^2\delta_2$ and $\sin^2(\delta_1-\delta_2)$ are both stationary at the resonance.

**A magnetic moment.** Suppose a frozen moment splits the phases of the two spins,

$$\delta_\uparrow=\frac\pi2+\Delta,\qquad\delta_\downarrow=\frac\pi2-\Delta .$$

Take all moments along one axis and neglect spin flips. For each spin the d wave holds $5\delta_s/\pi$ electrons. The total remains five, while the spin moment in Bohr magnetons, with a spin $g$ factor of 2, is

$$M=\frac5\pi(\delta_\uparrow-\delta_\downarrow)=\frac{10\Delta}{\pi}.$$

The two spins carry current in parallel, each with half the electrons, so the conductivity is $n(\tau_\uparrow+\tau_\downarrow)/2$. Both scattering rates contain the same factor, $\sin^2(\pi/2\pm\Delta)=\cos^2\Delta$. Consequently

$$\rho=\rho_{\rm res}\cos^2\frac{\pi M}{10}.$$

For $M=3$, $\Delta=0.942$ and $\cos^2\Delta=0.345$. The resistivity falls to $0.345\times18.9\approx6.5$ microohm cm. At $M=5$ one spin shell is full and the other empty. The phases are $\pi$ and $0$, and this model gives no d-wave scattering at all.

Half filling of the d shell is thus not sufficient for the unitarity limit. Each spin must separately have a phase shift of $\pi/2$. A frozen moment keeps the electron count but moves both spins off resonance, so the 19 microohm cm estimate for chromium applies to a nonmagnetic state.
